# Minimum electronic conductivity of acceptor-doped HfO2 versus oxygen pressure

## 1. What goes wrong without the result

Suppose the electronic conductivity of an acceptor-doped hafnia film is measured in oxygen at 1 Torr and found to fall as the pressure is reduced. It is tempting to continue the trend and conclude that a better vacuum always gives a better insulator. For the model film of section 7, this extrapolation to $10^{-12}$ Torr predicts $7.8\times10^{-14}$ S/cm. The model itself gives $3.4\times10^{-11}$ S/cm, about 440 times more. The extrapolation follows the holes and misses the electrons that reduction creates.

Between the two regimes lies a minimum. At a given temperature, its height depends on the band gap, the densities of states and the carrier mobilities, while its position also depends on doping and on the cost of removing oxygen. At the minimum the electron and hole *conductivities* are equal. Their densities are equal only if their mobilities are.

## 2. The two equilibria

Let trivalent dopants replace hafnium with density $A$. Each carries charge $-q$ relative to the perfect lattice, where $q>0$ is the elementary charge. The compensating defects are oxygen vacancies of charge $+2q$ and density $V$. Electrons and holes have densities $n$ and $p$. The film is in equilibrium with ideal oxygen gas at pressure $P$, and $a=P/P_0$ with $P_0=1$ bar.

Removing an oxygen atom from its site $\mathrm{O_O}$ leaves a vacancy and two electrons:

$$\mathrm{O_O}\rightleftharpoons \tfrac12\mathrm{O_2}+V_{\mathrm O}^{\bullet\bullet}+2e^- .$$

Let $\Delta H$ and $\Delta S$ be the enthalpy and entropy of this reaction at $P_0$, with the electrons placed at the conduction-band edge $E_c$ and the configurational entropy of the vacancies left out. At Fermi level $E_F$ the free energy to form one vacancy is

$$g=\Delta H-T\Delta S+\tfrac12kT\ln a+2(E_F-E_c).$$

The third term is the pressure dependence of the chemical potential of half an oxygen molecule. An oxygen site is either occupied, with weight 1, or vacant, with weight $e^{-g/kT}$, so

$$\frac{V}{N_O-V}=e^{-g/kT},$$

where $N_O$ is the density of oxygen sites. For dilute vacancies the left side is $V/N_O$.

For nondegenerate carriers,

$$n=N_ce^{-(E_c-E_F)/kT},\qquad p=N_ve^{-(E_F-E_v)/kT},$$

where $E_v$ is the valence-band edge and $N_c$, $N_v$ are the effective densities of states. The first relation gives $e^{-2(E_F-E_c)/kT}=N_c^2/n^2$. Inserting this in the vacancy density yields

$$Vn^2a^{1/2}=K_R,\qquad K_R=N_ON_c^2\,e^{\Delta S/k-\Delta H/kT}. \tag{1}$$

Multiplying $n$ by $p$ removes the Fermi level. With $E_g=E_c-E_v$,

$$np=K_i,\qquad K_i=N_cN_v\,e^{-E_g/kT}. \tag{2}$$

## 3. What pinning means

Charge neutrality reads

$$2V+p=A+n. \tag{3}$$

When $n$ and $p$ are both far smaller than $A$, this becomes $V=A/2$: the dopants pin the vacancy density. Equation (1) then gives

$$n=\left(\frac{2K_R}{A}\right)^{1/2}a^{-1/4},\qquad p=\frac{K_i}{n}\propto a^{1/4}. \tag{4}$$

Electrons fall and holes rise with pressure, with equal and opposite exponents.

The direction of change does not depend on pinning. At fixed temperature and doping, (1) gives $dV=-V(2\,d\ln n+\tfrac12d\ln a)$ and (2) gives $dp=-p\,d\ln n$. The differential of (3), $2\,dV+dp-dn=0$, becomes

$$-(4V+p+n)\,d\ln n-V\,d\ln a=0,$$

$$\frac{d\ln n}{d\ln a}=-\frac{V}{4V+n+p}. \tag{5}$$

This is negative at every pressure, and it tends to $-1/4$ when $V\gg n,p$.

## 4. The minimum

Let $\mu_n$ and $\mu_p$ be the drift mobilities, taken as independent of pressure. The electronic conductivity is

$$\sigma=\sigma_n+\sigma_p=q\left(\mu_nn+\mu_p\frac{K_i}{n}\right).$$

Since $n$ varies monotonically with $P$, we may search for the minimum in $\ln n$:

$$\frac{d\sigma}{d\ln n}=q\left(\mu_nn-\mu_p\frac{K_i}{n}\right)=\sigma_n-\sigma_p .$$

It vanishes when $\sigma_n=\sigma_p$. The second derivative is $\sigma_n+\sigma_p>0$ for every $n$, so this single stationary point is the global minimum. Solving $\mu_nn^2=\mu_pK_i$ gives

$$n_*=\sqrt{\frac{\mu_pK_i}{\mu_n}},\qquad p_*=\frac{K_i}{n_*}=\sqrt{\frac{\mu_nK_i}{\mu_p}}, \tag{6}$$

and adding the two equal contributions gives

$$\sigma_{\min}=2q\sqrt{\mu_n\mu_pK_i}. \tag{7}$$

Neither $A$ nor $K_R$ appears. At fixed temperature and mobilities, changing the doping moves the minimum without changing its height, as long as the carriers do not interact with the charged defects, so that $K_i$ is independent of doping. Section 8 estimates how far this fails at a few percent dopant.

Equality rests on the product $np$ being constant. If some other mechanism gave $\sigma_n\propto P^{-s}$ and $\sigma_p\propto P^{r}$, the minimum would satisfy $s\sigma_n=r\sigma_p$. Constant $np$ and constant mobilities enforce $s=r$. A mobility that changes with pressure adds its own term to the derivative and generally spoils the equality.

## 5. Position and shape under pinning

Set $n=n_*$ in (4) and square:

$$\frac{2K_R}{A}a_{\min}^{-1/2}=\frac{\mu_pK_i}{\mu_n}.$$

Solving for $a_{\min}$ gives

$$P_{\min}=P_0\left(\frac{2\mu_nK_R}{\mu_pAK_i}\right)^2. \tag{8}$$

More dopant means more vacancies, which suppresses electrons through (1). A lower oxygen pressure is then needed to restore $n_*$, hence $P_{\min}\propto A^{-2}$.

Equation (4) also gives $n/n_*=(P/P_{\min})^{-1/4}$ and $p/p_*=(P/P_{\min})^{1/4}$. At the minimum each carrier contributes $\sigma_{\min}/2$. Therefore

$$\sigma=\frac{\sigma_{\min}}2\left[\left(\frac P{P_{\min}}\right)^{-1/4}+\left(\frac P{P_{\min}}\right)^{1/4}\right]
=\sigma_{\min}\cosh\!\left(\frac14\ln\frac P{P_{\min}}\right). \tag{9}$$

The logarithmic slope is $(\sigma_p-\sigma_n)/(4\sigma)$, which runs from $-1/4$ through zero to $+1/4$. The minimum is broad. Doubling the conductivity requires $\cosh y=2$, or $e^y=2+\sqrt3$, and hence a pressure change by $e^{4y}=(2+\sqrt3)^4\approx194$ in either direction.

Apart from the prefactors, $\sigma_{\min}$ varies as $e^{-E_g/2kT}$ and $P_{\min}$ as $e^{-2(\Delta H-E_g)/kT}$. The factor 2 in the latter exponent makes the position much harder to predict than the height.

## 6. Two cases beyond the simple formula

**Weak doping.** If carriers are not negligible in (3), the vacancy density at the minimum is $V_*=(A+n_*-p_*)/2$, and (1) gives

$$a_{\min}=\left(\frac{K_R}{V_*n_*^2}\right)^2 .$$

Equality and (7) survive, but (8) does not. For $A=3(p_*-n_*)$ with $p_*>n_*$, the true value is $V_*=p_*-n_*$, whereas pinning would give $1.5(p_*-n_*)$. The true pressure is therefore $1.5^2=2.25$ times the pinned prediction.

The minimum is reached only if $V_*>0$, or $A>p_*-n_*$. Otherwise $p-n=A-2V<A\le p_*-n_*$ at every pressure. Because $p-n$ increases with $p$ at fixed $np$, the hole density stays below $p_*$, and with rising pressure the conductivity falls towards a plateau without turning up. This assumes that no further charged defect, such as interstitial oxygen, appears.

**Total conductivity.** Vacancies carry current too. If their drift mobility is $\mu_V$, then $\sigma_{\rm ion}=2q\mu_VV$. Using $2V=A+n-p$,

$$\frac{\sigma_{\rm tot}}q=\mu_VA+(\mu_n+\mu_V)n+(\mu_p-\mu_V)p .$$

The same differentiation gives a minimum at

$$(\mu_n+\mu_V)n=(\mu_p-\mu_V)p,$$

provided $\mu_V<\mu_p$. The minimum of the total is thus displaced from electronic equality, only slightly if $\mu_V$ is much smaller than both $\mu_n$ and $\mu_p$. The condition does not contain $A$, so heavy doping does not remove the displacement. Setting $V=A/2$ exactly would miss it, because the small changes in $2V$ equal those in $n-p$. All this assumes that vacancies trap no electrons; section 8 shows how trapping can change the result for the total.

## 7. Worked example: a doped film during annealing

Consider a 10 nm film with 4% of its hafnium replaced by a trivalent dopant, at 1073 K, where $kT=0.09246$ eV. The round model parameters are:

- $N_{\rm Hf}=3.0\times10^{22}$ and $N_O=6.0\times10^{22}$ cm$^{-3}$;
- $E_g=5.3$ eV, $\Delta H=8.0$ eV, $\Delta S=10k$;
- density-of-states masses $m_e$ for electrons and $2m_e$ for holes, with $m_e$ the free-electron mass;
- $\mu_n=1$ and $\mu_p=0.01$ cm$^2$/Vs.

Thus $A=0.04N_{\rm Hf}=1.2\times10^{21}$ cm$^{-3}$ and $V=6\times10^{20}$ cm$^{-3}$. The band formula $N=2(2\pi mkT/h^2)^{3/2}$ gives $N_c=1.70\times10^{20}$ and $N_v=4.80\times10^{20}$ cm$^{-3}$. Equations (1) and (2) then give $K_R=1.013\times10^{30}$ cm$^{-9}$ and $K_i=1.041\times10^{16}$ cm$^{-6}$.

At the minimum,

$$n_*=\sqrt{0.01\times1.041\times10^{16}}=1.02\times10^7\ \mathrm{cm^{-3}},$$

and $p_*=1.02\times10^9$ cm$^{-3}$. Holes are 100 times more numerous and 100 times less mobile. Each carrier contributes $1.635\times10^{-12}$ S/cm, so $\sigma_{\min}=3.3\times10^{-12}$ S/cm. The pressure is

$$P_{\min}=750.1\left[\frac{2(1.013\times10^{30})}{0.01(1.2\times10^{21})(1.041\times10^{16})}\right]^2
\approx2.0\times10^{-7}\ \mathrm{Torr},$$

or $2.6\times10^{-5}$ Pa.

The next values come from solving (3) numerically for the Fermi level, with Fermi–Dirac carrier densities and the full factor $V/(N_O-V)$.

| $P$ (Torr) | $\sigma_n$ (S/cm) | $\sigma_p$ (S/cm) |
|---|---|---|
| $10^{-12}$ | $3.4\times10^{-11}$ | $7.8\times10^{-14}$ |
| $10^{-9}$ | $6.1\times10^{-12}$ | $4.4\times10^{-13}$ |
| $10^{-6}$ | $1.1\times10^{-12}$ | $2.5\times10^{-12}$ |
| $1$ | $3.4\times10^{-14}$ | $7.8\times10^{-11}$ |

The full site factor replaces $V$ in (1) by $V/(1-V/N_O)$. Here $V/N_O=0.01$, so $P_{\min}$ is multiplied by $0.99^2=0.98$.

## 8. Which approximations move the answer?

**Energies.** Raising $\Delta H$ by 0.5 eV at fixed gap multiplies $P_{\min}$ by $2\times10^{-5}$. Raising the gap by 0.1 eV multiplies $\sigma_{\min}$ by 0.58. The calculated pressure is therefore an illustration, not a process setting.

**Vacancy–dopant pairs.** Suppose a vacancy gains 0.3 eV on any of eight sites beside a dopant. With pair density $C$, neutrality is $2V+C=A-C$, so free and paired vacancies still total $A/2$. Their balance is

$$C=K(A-C)(A/2-C),\qquad K=\frac{8e^{0.3\,\mathrm{eV}/kT}}{N_O}.$$

The smaller root leaves 28% of the vacancies free. Since $P_{\min}$ varies as the inverse square of the free density, it rises about 13-fold. This simple balance still lets free vacancies occupy sites beside dopants; excluding those sites lowers the factor to about 12. At fixed mobilities $\sigma_{\min}$ is unchanged. The longer-range Coulomb attraction among the charged defects is left out. At this doping the screening length $\lambda$ is only about 0.2 nm, too short for simple screening theory to be reliable. That theory lowers the formation energy of a vacancy by $(2q)^2/[8\pi\epsilon(\lambda+b)]$, where $b$ is the closest approach of two charges. With relative permittivity 30 this is about 0.47 eV for point charges, but 0.23 eV if $b=0.22$ nm, roughly the Hf–O distance. Even the smaller value would raise $P_{\min}$ by a factor of about 100, partly overlapping with the effect of pairing, and the true factor could be several times larger. The same theory lowers the energy of each electron and each hole by a quarter of the vacancy value. This raises $K_i$ and multiplies $\sigma_{\min}$ by about 1.8 for $b=0.22$ nm, so at this doping the height is not strictly independent of $A$.

**Small-polaron holes.** The assumed hole mobility is too low for ordinary band motion: with mass $2m_e$ it would imply a mean free path of about 0.002 nm, far below the atomic spacing. The band density of states used for holes in section 7 is therefore only a reference case, and localized holes are the more consistent picture. For the electrons the same estimate gives about 0.1 nm, so their band description is marginal too. If holes localize with one state per oxygen and a binding energy of 0.2 eV, $K_i$ is multiplied by $F=(N_O/N_v)e^{0.2\,\mathrm{eV}/kT}$. At fixed $\mu_p$, $\sigma_{\min}$ rises by $\sqrt F\approx33$ and $P_{\min}$ is multiplied by $F^{-2}\approx8\times10^{-7}$. Equality of the two conductivities remains. The minimum then lies near $1.6\times10^{-13}$ Torr, and at $10^{-12}$ Torr the extrapolation of section 1 is too low by a factor of only 1.4 instead of 440.

**Degeneracy and trapping.** From here on, the estimates use the band-hole reference case of section 7 unless stated otherwise. At its minimum $n/N_c\approx6\times10^{-14}$ and $p/N_v\approx2\times10^{-12}$, so degeneracy is negligible. For a vacancy level 2 eV below $E_c$, the ratio of singly filled to empty vacancies is $2(n_*/N_c)e^{2\,\mathrm{eV}/kT}\approx3\times10^{-4}$, the 2 counting spin. With the localized holes above, $n_*$ and this ratio are 33 times larger, so about 1% of the vacancies are filled. The ratio also depends exponentially on the assumed depth.

**Ions.** For a vacancy diffusivity $D=10^{-8}$ cm$^2$/s, the Einstein relation for charge $2q$ gives $\mu_V=2qD/kT=2.2\times10^{-7}$ cm$^2$/Vs. Then $\sigma_{\rm ion}=4.2\times10^{-5}$ S/cm, about $10^7$ times $\sigma_{\min}$. An ordinary measurement of total conductivity would hide the minimum. Electrons trapped in the 2 eV level can even push the minimum of the total down to about $5\times10^{-26}$ Torr in this model, an activity beyond any vacuum and comparable to that of very dry hydrogen at this temperature: if filled vacancies diffuse as fast as empty ones, trapping lowers the ionic conductivity at $P_{\min}$ by about $3\times10^{-9}$ S/cm, roughly 1000 times $\sigma_{\min}$, and this loss shrinks as the pressure rises. At that displaced minimum nearly all charged vacancies hold one electron, so the number relies on ignoring doubly filled vacancies: a second level also 2 eV deep would leave about 40% of the oxygen sites vacant there, far outside the dilute model.

Contacts that block ions are therefore needed. They reveal the minimum at $P_{\min}$ only if vacancies holding an electron barely move or are extremely rare. Otherwise such vacancies carry electrons across the film while empty ones return. If a small density $V_1$ of vacancies is filled and both kinds diffuse equally fast, this shuttling adds a conductivity of about $q^2DV_1/kT$. For the filled fraction of $3\times10^{-4}$ found above, that is $3\times10^{-9}$ S/cm, again roughly 1000 times $\sigma_{\min}$. The fraction would have to be far below $3\times10^{-7}$ for shuttling to be negligible.

Such contacts also require a small voltage $U$. In the steady state, and without such shuttling, the blocked vacancies carry no current. With $V$ uniform, the electric field in the bulk is then zero, and the electronic current is driven by carrier gradients. Across a film centred on the minimum, the local conductivity is $\sigma_{\min}\cosh u$, with $u$ running from $-z$ to $z$ and $z=qU/2kT$. Its average over $u$, which sets the current, exceeds $\sigma_{\min}$ by the relative amount $\sinh z/z-1$, which is $5\times10^{-4}$ at 10 mV.

**Contacts.** For a 2 eV electron barrier, the contact electron density is $N_ce^{-2\,\mathrm{eV}/kT}$. Matching it to $n_*$ requires a band bending $\phi=0.82$ eV. If vacancies are expelled and fixed acceptors remain, integrating Poisson's equation gives a layer of width $\sqrt{2\epsilon\phi/(q^2A)}$. With relative permittivity 30 this is 1.5 nm. Two such layers occupy 3 nm of the film. At $P_{\min}$ any local shift of $n$ at constant $np$ raises $\sigma$, so the local conductivity in these layers is higher than in the bulk. If electrons and holes interconvert fast enough there to share one Fermi level under bias, the apparent conductivity in this abrupt-layer estimate lies between $\sigma_{\min}$ and $10/7\approx1.4$ times it. If they do not interconvert, the hole-poor layers block the hole current, and the apparent conductivity drops to about $0.6\,\sigma_{\min}$.

## 9. The real film and the operating memory

Lanthanum-doped hafnia capacitors use films roughly 10 nm thick with a few percent dopant, annealed at several hundred degrees Celsius. The thickness, doping and temperature above lie in that regime. The reduction enthalpy, hole mobility and vacancy diffusivity are rough choices. Real films are polycrystalline and often annealed under metal nitride electrodes, which can hinder gas exchange and take up oxygen. The assumption most at risk is therefore equilibrium with the furnace gas. If the electrodes imposed an oxygen activity equivalent to $10^{-12}$ Torr, the conductivity in the band-hole reference case of section 7 would be about ten times $\sigma_{\min}$, whatever the gauge reads.

At the anneal, a vacancy crosses $L=10$ nm in a time of order $L^2/D=10^{-4}$ s. Changing the oxygen content also needs electrons or holes to move, and the time for that is set by the electronic charge to be stored or released, divided by the electronic conductivity. With free carriers alone so little charge is stored that this time is far below $10^{-4}$ s, even at the minimum. If vacancies store electrons in the 2 eV level of section 8 and cannot move while holding one, the estimated exchange time is about 0.1 s at $P_{\min}$, excluding surface reactions; it approaches 0.2 s at lower pressure and shortens at higher pressure. If they stay mobile, they carry the electrons themselves and the time returns to order $10^{-4}$ s. At an operating temperature of 358 K, inserting the same energies in (7) and (8), with band holes, gives $\sigma_{\min}\approx9\times10^{-38}$ S/cm and $P_{\min}\sim10^{-57}$ Torr. Such a number can only express an oxygen activity; as a literal pressure it would mean far less than one molecule in any apparatus.

Direct tunnelling shows how irrelevant that formal conductivity is to leakage. For a rectangular barrier $\Phi$ and tunnelling mass $m_t$, let $\kappa=\sqrt{2m_t\Phi}/\hbar$. At transverse wavevector $k_t$ the leading transmission is $\exp[-2L(\kappa+k_t^2/2\kappa)]$. Summing it over transverse states gives the conductance per area at low bias and low temperature:

$$G=\frac{2q^2}{h}\int\!\frac{d^2k_t}{4\pi^2}\,e^{-2\kappa L-k_t^2L/\kappa}
=\frac{q^2\kappa}{2\pi hL}e^{-2\kappa L}.$$

For $\Phi=2$ eV and $m_t=0.15m_e$, the exponent $2\kappa L$ is 56 and the equivalent conductivity $GL$ is $7\times10^{-23}$ S/cm. The prefactor of the exact transmission and thermal broadening at 358 K raise this about fivefold. This small current exceeds the formal equilibrium value by 15 to 16 orders of magnitude, or 12 to 13 with the localized holes of section 8. The minimum derived here describes a film exchanging oxygen at high temperature; it does not predict the leakage of a working memory cell.
